# Area of a Uniform Film on a Convex Two-Dimensional Object: a numerical check

```python
"""
Result under test: a film of uniform thickness d around a convex plane body
of perimeter P has area P*d + pi*d**2, and the outer perimeter is P + 2*pi*d.
Lengths are in nm. Exterior angles are the turns of a counterclockwise polygon.
The tests measure areas from distance fields, convex hulls and front polygons.
They also cover reentrant corners, directional growth, and gas visibility.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.spatial import ConvexHull, cKDTree
from scipy.special import ellipe

pi = np.pi


def shoelace(v):
    w = np.roll(v, -1, axis=0)
    return 0.5 * np.sum(v[:, 0] * w[:, 1] - v[:, 1] * w[:, 0])


def edge_data(v):
    """Edge lengths, outward normals, and exterior angle at each edge start."""
    e = np.roll(v, -1, axis=0) - v
    length = np.hypot(e[:, 0], e[:, 1])
    normal = np.column_stack((e[:, 1], -e[:, 0])) / length[:, None]
    before = np.roll(normal, 1, axis=0)
    cross = before[:, 0] * normal[:, 1] - before[:, 1] * normal[:, 0]
    turn = np.arctan2(cross, np.sum(before * normal, axis=1))
    return length, normal, turn


def grid(low, high, h):
    c = np.arange(low + h / 2, high, h)
    x, y = np.meshgrid(c, c)
    return x.ravel(), y.ravel()


def polygon_distance(x, y, v):
    """Distance from each point to the filled polygon (zero inside)."""
    best = np.full(x.shape, np.inf)
    inside = np.zeros(x.shape, dtype=bool)
    for a, b in zip(v, np.roll(v, -1, axis=0)):
        e = b - a
        s = np.clip(((x - a[0]) * e[0] + (y - a[1]) * e[1]) / (e @ e), 0, 1)
        best = np.minimum(best, np.hypot(x - a[0] - s * e[0],
                                         y - a[1] - s * e[1]))
        if e[1] != 0:
            crosses = (a[1] > y) != (b[1] > y)
            inside ^= crosses & (x < a[0] + (y - a[1]) * e[0] / e[1])
    best[inside] = 0
    return best


def covered_area(distance, d, h):
    """Area within distance d; the front is spread over one grid cell."""
    return h**2 * np.sum(np.clip((d - distance) / h + 0.5, 0, 1))


def sum_hull(v, shape):
    """Convex hull of all sums of a vertex and a point of the growth shape."""
    return ConvexHull((v[:, None, :] + shape[None, :, :]).reshape(-1, 2))


def circle(radius, count=7200):
    a = 2 * pi * np.arange(count) / count
    return radius * np.column_stack((np.cos(a), np.sin(a)))


def mitred_front(v, d):
    """Move every edge by d and join neighbouring edge lines."""
    n = edge_data(v)[1]
    before = np.roll(n, 1, axis=0)
    scale = 1 + np.sum(n * before, axis=1)
    return v + d * (n + before) / scale[:, None]


def chord_front(v, d, m):
    """Move every edge by d and join the ends with m chords per corner."""
    _, n, turn = edge_data(v)
    points = []
    for vertex, before, angle in zip(v, np.roll(n, 1, axis=0), turn):
        a = np.arctan2(before[1], before[0]) + angle * np.arange(m + 1) / m
        points.append(vertex + d * np.column_stack((np.cos(a), np.sin(a))))
    return np.vstack(points)


def visible_fraction(v, edge, position, rays=20000):
    """Fraction of isotropic gas flux that reaches a face point directly."""
    w = np.roll(v, -1, axis=0)
    p = v[edge] + position * (w[edge] - v[edge])
    n = edge_data(v)[1][edge]
    t = np.array([-n[1], n[0]])
    sine = -1 + (2 * np.arange(rays) + 1) / rays
    q = np.sqrt(1 - sine**2)[:, None] * n + sine[:, None] * t
    blocked = np.zeros(rays, dtype=bool)
    for j in range(len(v)):
        if j == edge:
            continue
        e, g = w[j] - v[j], v[j] - p
        den = q[:, 0] * e[1] - q[:, 1] * e[0]
        den = np.where(np.abs(den) < 1e-14, 1e-14, den)
        r = (g[0] * e[1] - g[1] * e[0]) / den
        s = (g[0] * q[:, 1] - g[1] * q[:, 0]) / den
        blocked |= (r > 1e-9) & (s >= 0) & (s <= 1)
    return 1 - blocked.mean()


# Example inputs: trapezoidal beam and rough deposition conditions
base, top, height, d = 120.0, 80.0, 100.0, 30.0
beam_length = 5000.0
temperature, pressure_torr, molecule_diameter = 900.0, 0.3, 0.4
sticking, corner_radius, thickness_error = 0.01, 5.0, 0.02
beam = np.array([[-base / 2, 0], [base / 2, 0],
                 [top / 2, height], [-top / 2, height]])
lengths, normals, turns = edge_data(beam)
A, P = shoelace(beam), lengths.sum()
edge_part, corner_part = P * d, pi * d**2
film = edge_part + corner_part
assert abs(turns.sum() - 2 * pi) < 1e-12

# Film area from the distance field, for thin and thick films
h = 0.5
x, y = grid(-180, 220, h)
beam_distance = polygon_distance(x, y, beam)
for thickness in (5.0, d, 100.0):
    measured = covered_area(beam_distance, thickness, h) - A
    assert abs(measured - P * thickness - pi * thickness**2) < 3
grid_film = covered_area(beam_distance, d, h) - A

# Area and perimeter from a hull, and growth in two stages
hull = sum_hull(beam, circle(d))
assert abs(hull.volume - A - film) < 0.05
assert abs(hull.area - P - 2 * pi * d) < 0.01
first = sum_hull(beam, circle(10.0, 360))
second = sum_hull(first.points[first.vertices], circle(d - 10.0, 360))
assert abs(second.volume - A - film) < 0.5

# A curved convex body
ea, eb = 80.0, 40.0
ellipse_P = 4 * ea * ellipe(1 - eb**2 / ea**2)
hs = 1.0
xs, ys = grid(-130, 130, hs)
phi = 2 * pi * np.arange(20000) / 20000
tree = cKDTree(np.column_stack((ea * np.cos(phi), eb * np.sin(phi))))
dist = tree.query(np.column_stack((xs, ys)))[0]
dist[(xs / ea)**2 + (ys / eb)**2 <= 1] = 0
ellipse_film = covered_area(dist, d, hs) - pi * ea * eb
ellipse_law = ellipse_P * d + pi * d**2
assert abs(ellipse_film - ellipse_law) < 3


# A smooth waisted body, not convex, with a film too thin to meet itself
def waist_radius(a):
    return 60 * (1 + 0.25 * np.cos(2 * a))


def waist_slope(a):
    return -30 * np.sin(2 * a)


waist_P = quad(lambda a: np.hypot(waist_radius(a), waist_slope(a)),
               0, 2 * pi, limit=200)[0]
waist_A = quad(lambda a: waist_radius(a)**2 / 2, 0, 2 * pi)[0]
curvature_sign = 45.0**2 - 45.0 * 60.0
assert curvature_sign < 0
rr = waist_radius(phi)
tree = cKDTree(np.column_stack((rr * np.cos(phi), rr * np.sin(phi))))
dist = tree.query(np.column_stack((xs, ys)))[0]
dist[np.hypot(xs, ys) <= waist_radius(np.arctan2(ys, xs))] = 0
waist_film = covered_area(dist, d, hs) - waist_A
waist_law = waist_P * d + pi * d**2
assert abs(waist_film - waist_law) < 3

# A reentrant right angle lowers the film area
L_shape = np.array([[0, 0], [100, 0], [100, 50],
                    [50, 50], [50, 100], [0, 100]], dtype=float)
L_P = edge_data(L_shape)[0].sum()
L_film = (covered_area(polygon_distance(x, y, L_shape), d, h)
          - shoelace(L_shape))
convex_law_L = L_P * d + pi * d**2
L_deficit = d**2 * (np.tan(pi / 4) - pi / 4)
assert abs(L_film - convex_law_L + L_deficit) < 3
assert convex_law_L - L_film > 100

# Numerical fronts: mitres and chords
mitre_sum = np.tan(turns / 2).sum()
mitre_film = shoelace(mitred_front(beam, d)) - A
assert abs(mitre_film - P * d - d**2 * mitre_sum) < 1e-7
stepped = beam.copy()
for _ in range(30):
    stepped = mitred_front(stepped, d / 30)
stepped_film = shoelace(stepped) - A
assert abs(stepped_film - mitre_film) < 1e-6
chord_film = {}
for m in (1, 4, 8):
    chord_film[m] = shoelace(chord_front(beam, d, m)) - A
    predicted = P * d + d**2 / 2 * np.sum(m * np.sin(turns / m))
    assert abs(chord_film[m] - predicted) < 1e-7
    assert chord_film[m] < film < mitre_film
error_ratio = (film - chord_film[4]) / (film - chord_film[8])
assert abs(error_ratio - 4) < 0.1

# Direct flux from isotropic gas: full on a convex body, less in a notch
for face in range(4):
    for place in (0.02, 0.5, 0.98):
        assert visible_fraction(beam, face, place) == 1
notch_flux = visible_fraction(L_shape, 2, 0.5)
assert abs(notch_flux - 0.5 * (1 + 25 / np.hypot(25, 50))) < 2e-4
near_corner = visible_fraction(L_shape, 2, 0.999)
assert abs(near_corner - 0.5) < 2e-3


# Direction-dependent growth, described by a support function
def growth_shape(one_sided, two_sided, count=7200):
    a = 2 * pi * np.arange(count) / count
    s = d * (1 + one_sided * np.sin(a) - two_sided * np.cos(2 * a))
    ds = d * (one_sided * np.cos(a) + 2 * two_sided * np.sin(2 * a))
    return np.column_stack((s * np.cos(a) - ds * np.sin(a),
                            s * np.sin(a) + ds * np.cos(a)))


one_sided, two_sided = 0.2, 0.05
one_sided_film = sum_hull(beam, growth_shape(one_sided, 0)).volume - A
assert abs(one_sided_film - film) < 0.05
two_sided_film = sum_hull(beam, growth_shape(0, two_sided)).volume - A
face_growth = d * (1 + two_sided * (normals[:, 1]**2 - normals[:, 0]**2))
two_sided_law = (lengths @ face_growth
                 + pi * d**2 * (1 - 1.5 * two_sided**2))
assert abs(two_sided_film - two_sided_law) < 0.05

# Initial corner rounding changes the perimeter
inset = mitred_front(beam, -corner_radius)
rounded_P = sum_hull(inset, circle(corner_radius)).area
P_loss = corner_radius * (2 * mitre_sum - 2 * pi)
assert abs(P - rounded_P - P_loss) < 0.01
rounding_change = -P_loss * d

# Extra film volume beyond a flat free end
end_grid = h**2 * np.sum(np.sqrt(np.maximum(d**2 - beam_distance**2, 0)))
end_volume = A * d + pi * P * d**2 / 4 + 2 * pi * d**3 / 3
assert abs(end_grid / end_volume - 1) < 2e-3

# Remaining estimates for the example
thickness_change = (P + 2 * pi * d) * thickness_error * d
pressure = pressure_torr * constants.torr
free_path = (constants.k * temperature
             / (np.sqrt(2) * pi * (molecule_diameter * 1e-9)**2 * pressure))
coated_width = base + 2 * d
collision_ratio = coated_width * 1e-9 / free_path
assert collision_ratio < 0.01


def show(label, value, unit="", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Base width", base, "nm", 0)
show("Top width", top, "nm", 0)
show("Height", height, "nm", 0)
show("Film thickness d", d, "nm", 0)
show("Sloping edge length", lengths[1], "nm")
show("Initial area A", A, "nm^2", 1)
show("Initial perimeter P", P, "nm")
show("Exterior angle, base corner", np.degrees(turns[1]), "deg")
show("Exterior angle, top corner", np.degrees(turns[2]), "deg")
show("Edge part P d", edge_part, "nm^2", 1)
show("Corner part pi d^2", corner_part, "nm^2", 1)
show("Film area, formula", film, "nm^2", 1)
show("Film area, formula", film * 1e-6, "um^2", 6)
show("Film area, distance grid", grid_film, "nm^2", 1)
show("Corner share of film", 100 * corner_part / film, "%")
show("Final perimeter, hull", hull.area, "nm")
show("Ellipse semi-axis a", ea, "nm", 0)
show("Ellipse semi-axis b", eb, "nm", 0)
show("Ellipse film, grid", ellipse_film, "nm^2", 1)
show("Ellipse film, formula", ellipse_law, "nm^2", 1)
show("Waisted body film, grid", waist_film, "nm^2", 1)
show("Waisted body film, formula", waist_law, "nm^2", 1)
show("L-shape perimeter", L_P, "nm", 0)
show("L-shape film, grid", L_film, "nm^2", 1)
show("L-shape, convex formula", convex_law_L, "nm^2", 1)
show("L-shape corner deficit", L_deficit, "nm^2", 1)
show("Sum of tan(angle/2)", mitre_sum, "", 4)
show("Mitred film", mitre_film, "nm^2", 1)
show("Mitred film, 30 steps", stepped_film, "nm^2", 1)
show("Mitre error", 100 * (mitre_film / film - 1), "%")
for m in (1, 4, 8):
    show(f"Chord film, m={m}", chord_film[m], "nm^2", 1)
show("Chord error, m=1", 100 * (chord_film[1] / film - 1), "%")
show("Chord error, m=4", 100 * (chord_film[4] / film - 1), "%")
show("Chord error ratio m=4 to 8", error_ratio, "", 3)
show("Direct flux at mid-notch", notch_flux, "", 4)
show("One-sided growth amplitude", 100 * one_sided, "%", 0)
show("One-sided growth film", one_sided_film, "nm^2", 1)
show("Two-sided growth amplitude", 100 * two_sided, "%", 0)
show("Two-sided film change", 100 * (two_sided_film / film - 1), "%", 3)
show("Initial corner radius", corner_radius, "nm", 0)
show("Film change by rounding", 100 * rounding_change / film, "%")
show("Thickness error", 100 * thickness_error, "%", 0)
show("Resulting film-area error", 100 * thickness_change / film, "%")
show("Beam length", beam_length / 1000, "um", 0)
show("Free-end extra volume", end_volume, "nm^3", 0)
show("Free-end share", 100 * end_volume / (film * beam_length), "%")
show("Root overlap share d/length", 100 * d / beam_length, "%")
show("Sticking probability", sticking, "", 2)
show("Large root wall flux loss, away from root", 100 * sticking / 2, "%")
show("Temperature", temperature, "K", 0)
show("Pressure", pressure_torr, "Torr", 1)
show("Molecule diameter", molecule_diameter, "nm", 1)
show("Gas mean free path", free_path * 1e6, "um", 0)
show("Coated width / free path", collision_ratio, "", 6)
print("every check passed")
```

Output:

```
Base width: 120 nm
Top width: 80 nm
Height: 100 nm
Film thickness d: 30 nm
Sloping edge length: 101.98 nm
Initial area A: 10000.0 nm^2
Initial perimeter P: 403.96 nm
Exterior angle, base corner: 101.31 deg
Exterior angle, top corner: 78.69 deg
Edge part P d: 12118.8 nm^2
Corner part pi d^2: 2827.4 nm^2
Film area, formula: 14946.3 nm^2
Film area, formula: 0.014946 um^2
Film area, distance grid: 14946.7 nm^2
Corner share of film: 18.92 %
Final perimeter, hull: 592.46 nm
Ellipse semi-axis a: 80 nm
Ellipse semi-axis b: 40 nm
Ellipse film, grid: 14455.1 nm^2
Ellipse film, formula: 14453.6 nm^2
Waisted body film, grid: 14824.7 nm^2
Waisted body film, formula: 14823.5 nm^2
L-shape perimeter: 400 nm
L-shape film, grid: 14634.8 nm^2
L-shape, convex formula: 14827.4 nm^2
L-shape corner deficit: 193.1 nm^2
Sum of tan(angle/2): 4.0792
Mitred film: 15790.1 nm^2
Mitred film, 30 steps: 15790.1 nm^2
Mitre error: 5.65 %
Chord film, m=1: 13883.9 nm^2
Chord film, m=4: 14870.8 nm^2
Chord film, m=8: 14927.3 nm^2
Chord error, m=1: -7.11 %
Chord error, m=4: -0.50 %
Chord error ratio m=4 to 8: 3.974
Direct flux at mid-notch: 0.7236
One-sided growth amplitude: 20 %
One-sided growth film: 14946.3 nm^2
Two-sided growth amplitude: 5 %
Two-sided film change: 0.047 %
Initial corner radius: 5 nm
Film change by rounding: -1.88 %
Thickness error: 2 %
Resulting film-area error: 2.38 %
Beam length: 5 um
Free-end extra volume: 642092 nm^3
Free-end share: 0.86 %
Root overlap share d/length: 0.60 %
Sticking probability: 0.01
Large root wall flux loss, away from root: 0.50 %
Temperature: 900 K
Pressure: 0.3 Torr
Molecule diameter: 0.4 nm
Gas mean free path: 437 um
Coated width / free path: 0.000412
every check passed
```
